**Vacancy-limited Frank-Turnbull diffusion: full equations against a constant diffusivity**

With fast interstitial impurities, the substitutional impurity diffuses with D_eff = D_V CV/(CS + CV), which tends to D_V CV/CS when CS ≫ CV. Here D_V is the vacancy diffusivity, and CV and CS are the equilibrium concentrations of vacancies and substitutional impurity. The program integrates the three-species reaction-diffusion equations with a finite reaction rate and asserts agreement with the predicted profile, dose, background and depth at one tenth of solubility. For rough chromium-in-GaAs parameters, the formula gives 9.901e-12 cm²/s and the simulated dose gives 9.903e-12 cm²/s. Both leave out kick-out, which may dominate real chromium in-diffusion in GaAs, so these numbers test the formula within the Frank-Turnbull model and don't predict a measured chromium profile. Doubling D_V doubles the inferred diffusivity, while a tenfold faster interstitial leaves it unchanged to the printed digits. The program also asserts that the law fails for slow interstitials, and that the full formula survives when CV = CS while the simple limit does not. Further output sizes charge effects, dislocations, interstitial content and the kick-out contribution that would cause a 10% error in the local effective diffusivity at one tenth of solubility.

## Program and output

```python
"""
Result under test: for the dissociative (Frank-Turnbull) reaction
    interstitial impurity + vacancy <-> substitutional impurity
with fast interstitials, the substitutional impurity has the constant
effective diffusivity
    D_eff = D_V CV / (CS + CV),  close to D_V CV / CS when CS >> CV.
Symbols: CI, CV, CS = equilibrium concentrations of interstitial impurity,
vacancies and substitutional impurity (cm^-3); D_I, D_V = diffusivities of
interstitial impurity and vacancies (cm^2/s); u, v, s = the three local
concentrations divided by CI, CV, CS.
The test integrates the full three-species reaction-diffusion equations,
with a finite reaction rate and free interstitials.
Example: rough parameters for chromium in GaAs (gallium vacancies).
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.special import erfc, erfcinv

# Rough model inputs
TEMPERATURE = 1173.0       # K
TIME = 3600.0              # s
CS = 5e16                  # cm^-3
CV = 5e14                  # cm^-3
CI = 2e15                  # cm^-3
D_V = 1e-9                 # cm^2/s
D_I = 1e-6                 # cm^2/s
CAPTURE_RADIUS = 5e-8      # cm
HALF_WAFER = 250.0         # micrometre
N_I = 2e17                 # intrinsic carrier density, cm^-3
DISLOCATIONS = 1e4         # cm^-2
UM2 = 1e8                  # square micrometres in one square centimetre

# Grid refined towards the surface, in micrometres
stretch = 6.5
x = HALF_WAFER * np.sinh(stretch * np.linspace(0, 1, 160)) / np.sinh(stretch)
gap = np.diff(x)
volume = np.empty_like(x)
volume[0] = gap[0] / 2
volume[-1] = gap[-1] / 2
volume[1:-1] = (gap[1:] + gap[:-1]) / 2


def divergence(c):
    """Second derivative by finite volumes, with no flux at the far end."""
    gradient = np.diff(c) / gap
    result = np.zeros_like(c)
    result[:-1] += gradient
    result[1:] -= gradient
    return result / volume


def simulate(d_i=D_I, d_v=D_V, cv=CV):
    """Solve the full equations for an initially impurity-free crystal."""
    k_forward = 4 * np.pi * CAPTURE_RADIUS * (d_i + d_v)
    k_reverse = k_forward * CI * cv / CS

    def rates(_, y):
        field = y.reshape(-1, 3)
        u, v, s = field.T
        reaction = k_reverse * (u * v - s)
        out = np.empty_like(field)
        out[:, 0] = d_i * UM2 * divergence(u) - reaction * CS / CI
        out[:, 1] = d_v * UM2 * divergence(v) - reaction * CS / cv
        out[:, 2] = reaction
        out[0, :2] = 0.0       # surface held at equilibrium
        return out.ravel()

    start = np.zeros((x.size, 3))
    start[:, 1] = 1.0
    start[0] = 1.0
    answer = solve_ivp(rates, (0, TIME), start.ravel(), method="LSODA",
                       t_eval=[TIME], lband=3, uband=3,
                       rtol=1e-7, atol=1e-9)
    assert answer.success, answer.message
    return answer.y[:, -1].reshape(-1, 3).T


def effective_diffusivity(d_v=D_V, cv=CV):
    return d_v * cv / (CS + cv)


def profile(position, diffusivity, background):
    """Predicted s at a position in micrometres."""
    width = 2 * np.sqrt(diffusivity * UM2 * TIME)
    return background + (1 - background) * erfc(position / width)


def diffusivity_from_dose(s, background):
    """Diffusivity in cm^2/s inferred from the simulated uptake."""
    near = x < 25.0
    dose = np.trapezoid(s[near] - background, x[near]) \
        if hasattr(np, "trapezoid") else np.trapz(s[near] - background, x[near])
    return np.pi * (dose / (2 * (1 - background)))**2 / TIME / UM2


# Main comparison
d_eff = effective_diffusivity()
d_limit = D_V * CV / CS
background = CV / (CS + CV)
u, v, s = simulate()
deviation = np.max(np.abs(s - profile(x, d_eff, background)))
d_measured = diffusivity_from_dose(s, background)
assert deviation < 0.01
assert abs(d_measured / d_eff - 1) < 0.03
background_measured = np.interp(60.0, x, s)
assert abs(background_measured / background - 1) < 0.05
vacancy_mismatch = np.max(np.abs(v - s))
assert vacancy_mismatch < 2e-3

# Interstitial drop below the profile, against the flux-balance estimate
supply_ratio = D_V * CV / (D_I * CI)
drop_measured = 1 - np.interp(30.0, x, u)
drop_predicted = supply_ratio * (1 - np.interp(30.0, x, v))
assert abs(drop_measured / drop_predicted - 1) < 0.10

# Depth at one tenth of solubility
level = 0.1
width_um = 2 * np.sqrt(d_eff * UM2 * TIME)
depth = width_um * erfcinv((level - background) / (1 - background))
depth_measured = np.interp(level, s[::-1], x[::-1])
assert abs(depth_measured / depth - 1) < 0.02

# Which species controls the uptake?
s_fast_vacancy = simulate(d_v=2 * D_V)[2]
s_fast_interstitial = simulate(d_i=10 * D_I)[2]
ratio_vacancy = diffusivity_from_dose(s_fast_vacancy, background) / d_measured
ratio_interstitial = (diffusivity_from_dose(s_fast_interstitial, background)
                      / d_measured)
assert abs(ratio_vacancy - 2) < 0.05
assert abs(ratio_interstitial - 1) < 0.03

# Slow interstitials must break the vacancy-controlled law
d_i_slow = 5e-11
slow_supply_ratio = D_V * CV / (d_i_slow * CI)
s_slow = simulate(d_i=d_i_slow)[2]
slow_deviation = np.max(np.abs(s_slow - profile(x, d_eff, background)))
assert slow_deviation > 0.1

# Equal vacancy and substitutional solubilities: still a constant diffusivity
s_equal = simulate(d_i=100 * D_I, cv=CS)[2]
equal_full = np.max(np.abs(
    s_equal - profile(x, effective_diffusivity(cv=CS), 0.5)))
equal_simple = np.max(np.abs(s_equal - profile(x, D_V, 0.5)))
assert equal_full < 0.015
assert equal_simple > 0.05


# Charge effect: fully ionized single acceptors, vacancy charge -z.
# Diffusion plus drift is differentiated numerically from its definition.
def log_electron_ratio(c):
    return -np.arcsinh(c / (2 * N_I))


def charged_factor(z):
    def vacancy(c):
        return c * np.exp((z - 1) * log_electron_ratio(c))
    step = CS * 1e-4
    slope = (vacancy(CS + step) - vacancy(CS - step)) / (2 * step)
    field = (log_electron_ratio(CS + step)
             - log_electron_ratio(CS - step)) / (2 * step)
    return slope - z * vacancy(CS) * field


b = CS / (2 * N_I)
charge_factors = {}
for z in (1, 3):
    charge_factors[z] = charged_factor(z)
    closed = (np.exp((z - 1) * log_electron_ratio(CS))
              * (1 + b / np.sqrt(1 + b * b)))
    assert abs(charge_factors[z] / closed - 1) < 1e-6
k_ev = constants.k / constants.e
fermi_shift = k_ev * TEMPERATURE * log_electron_ratio(CS)

# Kick-out: self-interstitials have relative concentration 1/s.
# kappa = their transport product divided by that of the vacancies.
allowed_error = 0.1
kappa = allowed_error * level**2
step = 1e-5


def supply_potential(fraction):
    return fraction - kappa / fraction


kick_factor = (supply_potential(level + step)
               - supply_potential(level - step)) / (2 * step)
assert abs(kick_factor - (1 + allowed_error)) < 1e-5

# Other sizes
capture_rate = 4 * np.pi * CAPTURE_RADIUS * (D_I + D_V) * CI
capture_length_nm = np.sqrt(D_V / capture_rate) * 1e7
assert capture_length_nm < 0.05 * width_um * 1e3
dislocation_fraction = np.pi * DISLOCATIONS * (width_um * 1e-4)**2
dose_cm2 = 2 * CS * (1 - background) * np.sqrt(d_eff * TIME / np.pi)

print("INPUTS (rough, Cr in GaAs)")
print(f"temperature = {TEMPERATURE:.0f} K; time = {TIME:.0f} s")
print(f"substitutional solubility CS = {CS:.1e} cm^-3")
print(f"equilibrium vacancies CV = {CV:.1e} cm^-3")
print(f"interstitial solubility CI = {CI:.1e} cm^-3")
print(f"vacancy diffusivity = {D_V:.1e} cm^2/s")
print(f"interstitial diffusivity = {D_I:.1e} cm^2/s")
print(f"capture radius = {CAPTURE_RADIUS * 1e7:.2f} nm")
print(f"half wafer thickness = {HALF_WAFER * 1e3:.0f} nm")
print(f"intrinsic carrier density = {N_I:.1e} cm^-3")
print(f"dislocation density = {DISLOCATIONS:.1e} cm^-2")
print("RESULTS")
print(f"solubility ratio CS/CV = {CS / CV:.0f} (no unit)")
print(f"D_eff, full formula = {d_eff:.3e} cm^2/s")
print(f"D_eff, full formula = {d_eff * 1e16:.3e} angstrom^2/s")
print(f"D_eff, large-solubility limit = {d_limit:.3e} cm^2/s")
print(f"D_eff from simulated dose = {d_measured:.3e} cm^2/s")
print(f"diffusion width 2 sqrt(D_eff t) = {width_um * 1e3:.0f} nm")
print(f"depth at 0.1 CS, formula = {depth * 1e3:.0f} nm")
print(f"depth at 0.1 CS, formula = {depth * 1e4:.0f} angstrom")
print(f"depth at 0.1 CS, simulation = {depth_measured * 1e3:.0f} nm")
print(f"background, formula = {background * CS:.3e} cm^-3")
print(f"background, simulation = {background_measured * CS:.3e} cm^-3")
print(f"dose above background = {dose_cm2:.3e} cm^-2")
print("PROFILE: depth (nm), formula and simulation (cm^-3)")
for position in (0.0, 2.0, 4.0, 6.0, 8.0):
    predicted = CS * profile(position, d_eff, background)
    simulated = CS * np.interp(position, x, s)
    print(f"{position * 1e3:.0f}: {predicted:.3e}, {simulated:.3e}")
print("CHECKS (no unit unless given)")
print(f"largest profile deviation / CS = {deviation:.2e}")
print(f"largest |v - s| = {vacancy_mismatch:.2e}")
print(f"supply ratio lambda = {supply_ratio:.2e}")
print(f"interstitial drop, estimate = {drop_predicted:.3e}")
print(f"interstitial drop, simulation = {drop_measured:.3e}")
print(f"vacancy capture length = {capture_length_nm:.2f} nm")
print(f"D_eff ratio, D_V doubled = {ratio_vacancy:.3f}")
print(f"D_eff ratio, D_I times ten = {ratio_interstitial:.3f}")
print(f"slow interstitials: lambda = {slow_supply_ratio:.1f}")
print(f"slow interstitials: deviation / CS = {slow_deviation:.3f}")
print(f"CV = CS: full-formula deviation / CS = {equal_full:.4f}")
print(f"CV = CS: simple-formula deviation / CS = {equal_simple:.4f}")
print("NEGLECTED EFFECTS")
print(f"Fermi-level shift at surface = {fermi_shift:.4f} eV")
print(f"surface/dilute D_eff, vacancy charge -1 = {charge_factors[1]:.3f}")
print(f"surface/dilute D_eff, vacancy charge -3 = {charge_factors[3]:.3f}")
print(f"volume fraction near dislocations = {dislocation_fraction:.2e}")
print(f"interstitial/substitutional solubility = {CI / CS:.3f}")
print(f"kick-out kappa for 10% error at 0.1 CS = {kappa:.1e}")
print("checks complete")
```

It prints:

```
INPUTS (rough, Cr in GaAs)
temperature = 1173 K; time = 3600 s
substitutional solubility CS = 5.0e+16 cm^-3
equilibrium vacancies CV = 5.0e+14 cm^-3
interstitial solubility CI = 2.0e+15 cm^-3
vacancy diffusivity = 1.0e-09 cm^2/s
interstitial diffusivity = 1.0e-06 cm^2/s
capture radius = 0.50 nm
half wafer thickness = 250000 nm
intrinsic carrier density = 2.0e+17 cm^-3
dislocation density = 1.0e+04 cm^-2
RESULTS
solubility ratio CS/CV = 100 (no unit)
D_eff, full formula = 9.901e-12 cm^2/s
D_eff, full formula = 9.901e+04 angstrom^2/s
D_eff, large-solubility limit = 1.000e-11 cm^2/s
D_eff from simulated dose = 9.903e-12 cm^2/s
diffusion width 2 sqrt(D_eff t) = 3776 nm
depth at 0.1 CS, formula = 4513 nm
depth at 0.1 CS, formula = 45126 angstrom
depth at 0.1 CS, simulation = 4512 nm
background, formula = 4.950e+14 cm^-3
background, simulation = 4.953e+14 cm^-3
dose above background = 1.055e+13 cm^-2
PROFILE: depth (nm), formula and simulation (cm^-3)
0: 5.000e+16, 5.000e+16
2000: 2.296e+16, 2.296e+16
4000: 7.133e+15, 7.130e+15
6000: 1.714e+15, 1.718e+15
8000: 6.303e+14, 6.331e+14
CHECKS (no unit unless given)
largest profile deviation / CS = 1.39e-04
largest |v - s| = 6.66e-05
supply ratio lambda = 2.50e-04
interstitial drop, estimate = 2.475e-04
interstitial drop, simulation = 2.453e-04
vacancy capture length = 8.92 nm
D_eff ratio, D_V doubled = 2.000
D_eff ratio, D_I times ten = 1.000
slow interstitials: lambda = 5.0
slow interstitials: deviation / CS = 0.387
CV = CS: full-formula deviation / CS = 0.0001
CV = CS: simple-formula deviation / CS = 0.0831
NEGLECTED EFFECTS
Fermi-level shift at surface = -0.0126 eV
surface/dilute D_eff, vacancy charge -1 = 1.124
surface/dilute D_eff, vacancy charge -3 = 0.876
volume fraction near dislocations = 4.48e-03
interstitial/substitutional solubility = 0.040
kick-out kappa for 10% error at 0.1 CS = 1.0e-03
checks complete
```
